Student: Thermal conductivity follows from the time integral of the energy-flux autocorrelation. Why should a superionic conductor such as α-AgI need a matrix of integrals?

Lecturer: Because a temperature gradient can drive mass as well as energy, and κ is defined here at zero mass flux. Take a model of α-AgI as the electrolyte film of a memory cell. Silver ions carry charge +e and are mobile, iodide ions carry −e, there are no electronic carriers, and transport is isotropic. A periodic cell of volume V holds N ion pairs in classical equilibrium at temperature T, with zero total momentum and no magnetic field.

Let J₀ be the x component of the volume-integrated energy flux, and J₁ that of the silver mass flux. The iodide mass flux is −J₁, so M = 2 species leave M − 1 = 1 independent mass flux. Define

Λ_ab = ∫₀^∞ ⟨J_a(t) J_b(0)⟩ dt,

and assume that the integrals converge and that Λ is symmetric and positive definite.

Student: Where does the zero-flux condition enter?

Lecturer: Through linear response. The flux densities are j_a = Σ_b L_ab X_b with L = Λ/(V kB). The force X₀ = d(1/T)/dx = −(dT/dx)/T² belongs to energy, and X₁ is the force conjugate to j₁ in the entropy production j₀X₀ + j₁X₁. Invert the relation and set j₁ = 0: X₀ = (L⁻¹)₀₀ j₀. Comparison with j₀ = −κ dT/dx gives

κ = 1/[V kB T² (Λ⁻¹)₀₀].

The same steps hold for any M, with all M − 1 mass fluxes set to zero. For two species,

κ = (Λ₀₀ − Λ₀₁²/Λ₁₁)/(V kB T²).

Student: My code integrates flux densities. Is the prefactor still 1/V?

Lecturer: No. Densities are J_a/V, so their integrals are Λ_ab/V², and the prefactor becomes V/(kB T²). In either convention V drops out of κ if Λ_ab grows in proportion to V.

Student: I also doubt that J₀ is well defined. I can add an energy ε to every silver ion and change nothing physical.

Lecturer: That changes J₀ to J₀ + cJ₁ with c = ε/m₊, where m₊ is the silver ion mass. In general, J₀ → J₀ + Σ_a c_a J_a, with constant c_a and a ≥ 1, reads J′ = AJ. The matrix A is the unit matrix with the c_a added to its first row. Then Λ′ = AΛAᵀ and Λ′⁻¹ = (A⁻¹)ᵀ Λ⁻¹ A⁻¹. The first column of A⁻¹ is (1, 0, …, 0), so (Λ′⁻¹)₀₀ = (Λ⁻¹)₀₀. Thus κ is unchanged.

Student: But Λ₀₀ does change. What does my single integral measure?

Lecturer: Call it κₙ = Λ₀₀/(V kB T²), and let Q = Λ₀₁/Λ₁₁. At uniform temperature j₀ = Q j₁, so Q is the energy carried per unit of silver mass. The two-species formula rearranges to

κₙ = κ + Λ₁₁Q²/(V kB T²).

The shift turns Q into Q + c and leaves κ and Λ₁₁ alone. Hence κₙ ≥ κ, with equality at c = −Q. Your integral measures κ plus a convective term that depends on the energy zero.

Student: Then a poorly conducting film is a disaster: Λ₁₁ stands in the denominator of Λ₀₁²/Λ₁₁.

Lecturer: Hold Q fixed and look again: Λ₀₁²/Λ₁₁ = Q²Λ₁₁, which vanishes with Λ₁₁. To see this in terms of conductivity, use zero momentum, m₊v₊ + m₋v₋ = 0, for the mean ion velocities. The charge flux is

eN(v₊ − v₋) = eJ₁/m*, with m* = m₊m₋/(m₊ + m₋).

The Green-Kubo formula for the ionic conductivity then gives σ = e²Λ₁₁/(m*² V kB T). With w = m*Q, the energy carried per elementary charge passed,

κₙ = κ + σw²/(e²T).

Student: Could dimensional analysis have told me that?

Lecturer: Up to a function. Suppose κₙ depends on κ, σ, T and the voltage w/e. Their units are built from A/m, V and K. Five quantities and three independent units leave two groups, κₙ/κ and

x² = σw²/(e²κT).

Dimensions give κₙ/κ = f(x²), and the derivation supplies f = 1 + x².

Student: Now the limits. When may I forget the matrix?

Lecturer: For small x², expand κ/κₙ = 1/(1 + x²) = 1 − x² + x⁴ − …. The leading correction is −x². For large x², κ/κₙ = 1/x² − 1/x⁴ + …, so κₙ tends to the convective term and the part you want is the small remainder. The crossover is x² = 1, where half of κₙ is convective.

Each parameter, with the others held fixed, has its own crossover:

• Carried energy: w* = e√(κT/σ). The excess κₙ − κ grows as w².
• Ionic conductivity: σ* = e²κT/w². The excess grows as σ.
• Temperature: T* = σw²/(e²κ). The excess falls as 1/T, so the small-x regime lies above T*.
• Thermal conductivity: κ* = σw²/(e²T). Below κ*, κₙ levels off at the value κ* instead of following κ to zero.

Student: Numbers, please. I suspect x² is tiny.

Lecturer: That depends on your energy zero. Take T = 500 K and the assumed model values κ = 0.5 W/(m K), σ = 200 S/m and, in convention A, w = 0.3 eV. The masses are m₊ = 107.87 amu and m₋ = 126.90 amu. The crossover energy is w* = 1.12 eV.

Convention A: x² = 0.0720 and κₙ = 0.536 W/(m K). The crossovers are σ* = 2780 S/m, T* = 36.0 K and κ* = 0.0360 W/(m K).

Convention B: raise the energy of every silver ion by an assumed ε = 5 eV. Then w grows by m*ε/m₊ = εm₋/(m₊ + m₋) and becomes 3.00 eV. Now x² = 7.21 and κₙ = 4.11 W/(m K). The crossovers move to σ* = 27.7 S/m, T* = 3610 K and κ* = 3.61 W/(m K).

The film is the same and κ is the same, yet A lies on the small side of the crossover and B on the large side. In B, the two-term expansion gives κ/κₙ = 0.119, against 0.122 from the full expression.

Student: So I should pick the zero that makes κₙ = κ and drop the matrix.

Lecturer: Starting from A, that zero is ε = −w(m₊ + m₋)/m₋ = −0.555 eV. But finding it requires w, hence Λ₀₁ and Λ₁₁, which are the entries you hoped to skip. If your subtraction removes w′ instead of w, an excess σ(w − w′)²/(e²T) remains.

Student: Fine, I compute all three entries. In B, I still subtract two large numbers. Doesn't the noise explode?

Lecturer: It depends on how the errors are related. A relative error η in Λ₀₀ alone shifts κ by the fraction (1 + x²)η. For η = 5 %, that is 5.36 % in A and 41.1 % in B. To first order, an error η in Λ₀₁ alone gives −2x²η, and one in Λ₁₁ alone gives x²η. If all three share the same relative error, the sum is (1 + x²) − 2x² + x² = 1 times η, with no amplification.

Now compute all entries from the same trajectory, with the same time window and weights, and symmetrise the matrix. Each estimate is bilinear in the fluxes, so the estimated matrix also transforms as AΛAᵀ. The estimate of κ is then identical in A and B, noise included, apart from rounding.

Student: There is one more parameter, the upper limit t of the time integral. Does invariance survive a finite t?

Lecturer: Yes, wherever the truncated matrix Λ(t) is invertible, because it transforms in the same way. For the regimes in t, assume J₀ = J_h + QJ₁, with J_h and J₁ uncorrelated at all times. Let their autocorrelations decay as exp(−t/τ_h) and exp(−t/τ₁). The matrix formula then gives

κ(t) = κ[1 − exp(−t/τ_h)],

while the single integral gives

κₙ(t) = κ[1 − exp(−t/τ_h)] + κx²[1 − exp(−t/τ₁)].

For t much shorter than τ_h, κ(t) = κ(t/τ_h)[1 − t/(2τ_h) + …]. For t much longer, the correction to κ is −κ exp(−t/τ_h). The initial straight line meets the plateau at t = τ_h, which marks the crossover.

Student: So the ratio κₙ/κ is 1 + x² at every cutoff?

Lecturer: Not if the two times differ. As t → 0 the ratio tends to 1 + x²τ_h/τ₁, and as t → ∞ it tends to 1 + x². Assume τ_h = 0.2 ps and τ₁ = 0.6 ps. In B the ratio rises from 3.40 to 8.21. At short times the convective part equals the rest when x² = τ₁/τ_h = 3.00, instead of at x² = 1.

The cost shows in the window. To leave a missing fraction of 1 %, κ(t) needs t = τ_h ln(1/δ) = 0.921 ps, with δ the missing fraction. In B, κₙ(t) needs 2.69 ps, since it must wait for the slower mass flux.

Student: Then my rule is: compute x² first, and use the matrix if it is large?

Lecturer: Computing x² already takes Λ₀₀, Λ₀₁ and Λ₁₁, and these three give κ directly. Use x² to judge what a single integral would have cost you: a fraction x² too much in κₙ, an amplification 1 + x² of an isolated error in Λ₀₀, and, in this model with τ₁ > τ_h and large x², a window set by τ₁. The matrix result for κ depends on none of your choices of energy zero.